# How Out-Diffusing Carbon Slows Boron in Silicon-Germanium Bases: test program

```python
# Result under test: a buried carbon layer in silicon-like SiGe loses mobile
# interstitial carbon and becomes undersaturated with self-interstitials:
#   S = a/(a+c)                         vacancies held at equilibrium
#   (a+c)S^2 - (a-v)S - v = 0           vacancies balanced with interstitials
# S: interstitial concentration / equilibrium value; a = D_I*C_I_eq,
# v = D_V*C_V_eq, c = D_C*C_s (all 1/(cm s)). Boron slows by about S.
# The check integrates six species with finite reaction rates. Internal
# units are cm and s; all material parameters are rough typical values.
import numpy as np
from scipy import sparse
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.special import erf

temperature = 1173.15
kT = boltzmann * temperature / charge
anneal = 60.0
carbon_ref, boron_ref = 1e20, 1e19
D_carbon, D_boron = 1e-13, 1e-15
D_int, int_eq = 8e-7, 1e11
D_vac, vac_eq = 5e-8, 1e12
D_ci, D_bi = 1e-4, 1e-6
radius = 3e-8
a = D_int * int_eq
v = D_vac * vac_eq

n, dx = 300, 1e-7
x = np.arange(n) * dx
mid = 180
half_width, edge, sigma0 = 20e-7, 2e-7, 3e-7
z = x - x[mid]
layer = 0.5 * (erf((z + half_width) / edge) - erf((z - half_width) / edge))
boron_start = np.exp(-z**2 / (2 * sigma0**2))
main = -2.0 * np.ones(n)
main[0] = main[-1] = -1.0
lap = sparse.diags([np.ones(n - 1), main, np.ones(n - 1)], [-1, 0, 1]) / dx**2

# Species order: Cs, Ci, I, V, Bs, Bi, each divided by its reference value.
# Reaction order: carbon kick-out, Frank-Turnbull, recombination, boron kick-out.
stoich = np.array([[-1, -1, 0, 0], [1, 1, 0, 0], [-1, 0, -1, -1],
                   [0, 1, -1, 0], [0, 0, 0, -1], [0, 0, 0, 1]], float)
node = np.arange(n)
rows = np.broadcast_to((np.arange(6)[:, None] * n + node)[:, None, :], (6, 6, n))
cols = np.broadcast_to((np.arange(6)[:, None] * n + node)[None, :, :], (6, 6, n))


def simulate(carbon, pair_speed=1.0, split=1.0, boron_amount=1.0):
    """pair_speed scales vacancy reactions; split changes C_I_eq at fixed a;
    boron_amount scales the boron concentration without changing its shape."""
    di, ie = D_int / split, int_eq * split
    boron_scale = boron_ref * boron_amount
    ci_eq = D_carbon / D_ci * carbon_ref
    bi_eq = D_boron / D_bi * boron_scale
    scale = np.array([carbon_ref, ci_eq, ie, vac_eq, boron_scale, bi_eq])
    diffusivity = np.array([0, D_ci, di, D_vac, 0, D_bi])
    capture = 4 * np.pi * radius
    speed = np.array([capture * di * carbon_ref * ie,
                      pair_speed * capture * (D_ci + D_vac) * ci_eq * vac_eq,
                      pair_speed * capture * (di + D_vac) * ie * vac_eq,
                      capture * di * boron_scale * ie])
    weights = stoich / scale[:, None]
    mask = np.ones((6, n))
    mask[2, 0] = mask[3, 0] = 0.0       # surface fixes I and V
    flat_mask = mask.ravel()
    transport = (sparse.diags(flat_mask)
                 @ sparse.kron(sparse.diags(diffusivity), lap)).tocsc()

    def rhs(t, y):
        u = y.reshape(6, n)
        r = speed[:, None] * np.array([u[0] * u[2] - u[1], u[0] - u[1] * u[3],
                                       u[2] * u[3] - 1, u[4] * u[2] - u[5]])
        return transport @ y + flat_mask * (weights @ r).ravel()

    def jacobian(t, y):
        u = y.reshape(6, n)
        d = np.zeros((4, 6, n))
        d[0, 0], d[0, 1], d[0, 2] = u[2], -1, u[0]
        d[1, 0], d[1, 1], d[1, 3] = 1, -u[3], -u[1]
        d[2, 2], d[2, 3] = u[3], u[2]
        d[3, 2], d[3, 4], d[3, 5] = u[4], u[2], -1
        d *= speed[:, None, None]
        block = np.einsum('sr,rjn->sjn', weights, d) * mask[:, None, :]
        local = sparse.csc_matrix((block.ravel(), (rows.ravel(), cols.ravel())),
                                  shape=(6 * n, 6 * n))
        local.eliminate_zeros()
        return (transport + local).tocsc()

    start = np.array([carbon, np.zeros(n), np.ones(n), np.ones(n),
                      boron_start, np.zeros(n)]).ravel()
    sol = solve_ivp(rhs, (0, anneal), start, method='BDF', jac=jacobian,
                    rtol=1e-5, atol=1e-9)
    assert sol.success, sol.message
    history = sol.y.reshape(6, n, -1)
    u = history[:, :, -1]
    potentials = (diffusivity * scale)[:, None] * u
    phi = potentials[1] + potentials[2] + potentials[5] - potentials[3]
    size = np.max(potentials[1] + potentials[2] + potentials[3])
    phi_spread = np.ptp(phi) / size
    assert phi_spread < 2e-3, phi_spread

    def variance(profile):
        mean = np.sum(x * profile) / np.sum(profile)
        return np.sum((x - mean)**2 * profile) / np.sum(profile)

    growth = variance(u[4]) - variance(boron_start)
    mean_s = np.sum(history[4] * history[2], axis=0) / np.sum(history[4], axis=0)
    expected = 2 * D_boron * trapezoid(mean_s, sol.t)
    assert abs(growth / expected - 1) < 0.02, (growth, expected)
    return dict(t=sol.t, centre_s=history[2, mid], u=u, S=u[2, mid], W=u[3, mid],
                C=u[0, mid] * carbon_ref, growth=growth, spread=phi_spread,
                potentials=potentials)


def fixed_vacancies(carbon, interstitial=a):
    return interstitial / (interstitial + D_carbon * carbon)


def balanced_vacancies(carbon):
    q = a + D_carbon * carbon
    return ((a - v) + np.sqrt((a - v)**2 + 4 * q * v)) / (2 * q)


def outside(profile):
    return np.sum(profile[np.abs(z) > half_width]) / np.sum(profile)


none = simulate(np.zeros(n))
fixed = simulate(layer)
middle = simulate(layer, pair_speed=1e4)
balanced = simulate(layer, pair_speed=1e7)
lower = simulate(0.3 * layer)
uniform = simulate(np.ones(n))
dilute = simulate(np.ones(n), boron_amount=1e-3)
resplit = simulate(layer, split=10.0)
all_runs = (none, fixed, middle, balanced, lower, uniform, dilute, resplit)

# Closed forms against the finite-rate calculation.
for run in (fixed, lower, resplit):
    assert abs(run['S'] / fixed_vacancies(run['C']) - 1) < 0.03
assert abs(balanced['S'] / balanced_vacancies(balanced['C']) - 1) < 0.05
assert abs(balanced['S'] * balanced['W'] - 1) < 0.05
assert fixed['S'] < middle['S'] < balanced['S']
assert abs(resplit['S'] / fixed['S'] - 1) < 0.03

# Boron broadening against the closed forms; small profile changes are allowed.
free_growth = 2 * D_boron * anneal
assert abs(fixed['growth'] / (free_growth * fixed_vacancies(carbon_ref)) - 1) < 0.05
assert abs(balanced['growth'] / (free_growth * balanced_vacancies(carbon_ref)) - 1) < 0.10

# Without a carbon gradient the undersaturation must disappear. A concentrated
# boron spike leaves a local dip, which must vanish when boron is dilute.
assert abs(dilute['S'] - 1) < 0.01, dilute['S']
far_error = np.max(np.abs(uniform['u'][2, np.abs(z) > 30e-7] - 1))
assert far_error < 0.01, far_error
assert 1 - uniform['S'] > 5 * abs(1 - dilute['S']), (uniform['S'], dilute['S'])
carbon_gain = uniform['C'] / carbon_ref - 1
assert carbon_gain > 0, carbon_gain
assert uniform['growth'] > 0.95 * none['growth']
low_times = dilute['t'][dilute['centre_s'] < 0.99]
assert len(low_times) > 0
recovery = low_times[-1]

# Opposing fluxes just outside the layer, and self-braking of carbon.
probe = mid + 30
flux = -(fixed['potentials'][:, probe + 1]
         - fixed['potentials'][:, probe - 1]) / (2 * dx)
assert flux[1] > 0 and flux[2] < 0
assert abs((flux[1] + flux[2]) / flux[1]) < 0.02
fick = expm((D_carbon * anneal * lap).toarray()) @ layer
loss_fick = outside(fick) - outside(layer)
loss_fixed = outside(fixed['u'][0]) - outside(layer)
loss_balanced = outside(balanced['u'][0]) - outside(layer)
assert 0 < loss_fixed < loss_balanced < loss_fick

# Estimates of omitted effects for the same example.
fraction = 0.99
share_fixed = fraction * fixed['S'] + (1 - fraction) * fixed['W']
share_balanced = fraction * balanced['S'] + (1 - fraction) * balanced['W']
n_i = 4e18
hole_ratio = (boron_ref + np.sqrt(boron_ref**2 + 4 * n_i**2)) / (2 * n_i)
shift = 0.1
shift_factor = np.exp(shift / kT)
pair_energy, site_density = 1.0, 5e22
pair_ratio = carbon_ref / site_density * np.exp(pair_energy / kT)
free_ci = D_carbon / D_ci * carbon_ref * fixed['u'][1, mid]

print(f"T = {temperature:.2f} K, kT = {kT:.4f} eV, time = {anneal:.0f} s")
print(f"layer width {2*half_width*1e7:.0f} nm, centre depth {x[mid]*1e7:.0f} nm")
print(f"carbon {carbon_ref:.1e}, boron peak {boron_ref:.1e} cm^-3")
print(f"initial boron sigma {sigma0*1e7:.1f} nm")
print(f"D_C {D_carbon:.1e}, D_B {D_boron:.1e} cm2/s")
print(f"D_I {D_int:.1e} cm2/s, C_I_eq {int_eq:.1e} cm^-3")
print(f"D_V {D_vac:.1e} cm2/s, C_V_eq {vac_eq:.1e} cm^-3")
print(f"D_Ci {D_ci:.1e}, D_Bi {D_bi:.1e} cm2/s; radius {radius*1e7:.1f} nm")
print(f"a {a:.2e}, v {v:.2e}, c {D_carbon*carbon_ref:.2e} 1/(cm s)")
print(f"onset carbon a/D_C = {a/D_carbon:.2e} cm^-3")
for concentration in (1e18, 1e19, 1e20):
    print(f"C={concentration:.0e} cm^-3: S fixed V {fixed_vacancies(concentration):.4f}, "
          f"balanced V {balanced_vacancies(concentration):.4f}")
print(f"high-carbon forms: a/c {a/(D_carbon*carbon_ref):.4f}, "
      f"sqrt(v/c) {np.sqrt(v/(D_carbon*carbon_ref)):.4f}")
print("full kinetics at layer centre, S and C_V/C_V_eq:")
for name, run in (("no carbon", none), ("vacancy rate x1", fixed),
                  ("vacancy rate x1e4", middle), ("vacancy rate x1e7", balanced),
                  ("carbon 3e19 cm^-3", lower), ("uniform carbon", uniform),
                  ("uniform carbon, boron x1e-3", dilute),
                  ("C_I_eq x10, same a", resplit)):
    print(f"  {name}: {run['S']:.5f}, {run['W']:.3f}")
print(f"formula for 3e19 run: S = {fixed_vacancies(lower['C']):.5f}")
print(f"largest relative spread of Phi: {max(r['spread'] for r in all_runs):.1e}")
print(f"uniform carbon, full boron: largest |S-1| beyond 30 nm {far_error:.1e}")
print(f"uniform carbon, full boron: carbon gain at spike {100*carbon_gain:.2f} %")
print(f"uniform carbon, dilute boron: lowest S {dilute['centre_s'].min():.3f}")
print(f"uniform carbon, dilute boron: last solver step with S below 0.99 in this thin crystal {recovery:.1e} s")
print(f"fluxes 30 nm from centre: Ci {flux[1]:.3e}, I {flux[2]:.3e} 1/(cm2 s)")
for name, run in (("no carbon", none), ("fixed V", fixed), ("balanced V", balanced)):
    print(f"boron {name}: variance growth {run['growth']*1e14:.3f} nm2, "
          f"final sigma {np.sqrt(sigma0**2+run['growth'])*1e7:.3f} nm")
print(f"broadening ratio to no carbon: fixed V {fixed['growth']/none['growth']:.4f}, "
      f"balanced V {balanced['growth']/none['growth']:.4f}")
print(f"carbon moved outside layer: plain Fick {100*loss_fick:.1f} %")
print(f"  fixed V {100*loss_fixed:.2f} %, balanced V {100*loss_balanced:.2f} %")
print("estimated neglected effects:")
print(f"boron factor at f={fraction:.2f}: fixed V {share_fixed:.4f}, "
      f"balanced V {share_balanced:.4f}")
print(f"n_i {n_i:.1e} cm^-3, hole ratio p/n_i {hole_ratio:.2f}")
print(f"S if a rises by p/n_i throughout the crystal: {fixed_vacancies(carbon_ref, a*hole_ratio):.4f}")
print(f"{shift:.1f} eV shift throughout the crystal, c held fixed: a changes by factor {shift_factor:.2f}")
print(f"  S range {fixed_vacancies(carbon_ref, a/shift_factor):.4f} to "
      f"{fixed_vacancies(carbon_ref, a*shift_factor):.4f}")
print(f"boron D_B*C_B/a {D_boron*boron_ref/a:.3f}, "
      f"D_B*C_B/c {D_boron*boron_ref/(D_carbon*carbon_ref):.1e}")
print(f"Cs-Ci pairs/free Ci at {pair_energy:.1f} eV binding: {pair_ratio:.1f}")
print(f"paired Ci / total carbon: {pair_ratio*free_ci/carbon_ref:.1e}")
print("every check passed")
```

Output:

```
T = 1173.15 K, kT = 0.1011 eV, time = 60 s
layer width 40 nm, centre depth 180 nm
carbon 1.0e+20, boron peak 1.0e+19 cm^-3
initial boron sigma 3.0 nm
D_C 1.0e-13, D_B 1.0e-15 cm2/s
D_I 8.0e-07 cm2/s, C_I_eq 1.0e+11 cm^-3
D_V 5.0e-08 cm2/s, C_V_eq 1.0e+12 cm^-3
D_Ci 1.0e-04, D_Bi 1.0e-06 cm2/s; radius 0.3 nm
a 8.00e+04, v 5.00e+04, c 1.00e+07 1/(cm s)
onset carbon a/D_C = 8.00e+17 cm^-3
C=1e+18 cm^-3: S fixed V 0.4444, balanced V 0.6169
C=1e+19 cm^-3: S fixed V 0.0741, balanced V 0.2295
C=1e+20 cm^-3: S fixed V 0.0079, balanced V 0.0719
high-carbon forms: a/c 0.0080, sqrt(v/c) 0.0707
full kinetics at layer centre, S and C_V/C_V_eq:
  no carbon: 0.92554, 1.000
  vacancy rate x1: 0.00789, 1.005
  vacancy rate x1e4: 0.04405, 8.194
  vacancy rate x1e7: 0.07172, 13.859
  carbon 3e19 cm^-3: 0.02568, 1.002
  uniform carbon: 0.98143, 1.000
  uniform carbon, boron x1e-3: 0.99998, 1.000
  C_I_eq x10, same a: 0.00789, 1.005
formula for 3e19 run: S = 0.02596
largest relative spread of Phi: 3.0e-06
uniform carbon, full boron: largest |S-1| beyond 30 nm 1.2e-05
uniform carbon, full boron: carbon gain at spike 1.42 %
uniform carbon, dilute boron: lowest S 0.500
uniform carbon, dilute boron: last solver step with S below 0.99 in this thin crystal 5.8e-05 s
fluxes 30 nm from centre: Ci 1.925e+10, I -1.925e+10 1/(cm2 s)
boron no carbon: variance growth 11.257 nm2, final sigma 4.501 nm
boron fixed V: variance growth 0.095 nm2, final sigma 3.016 nm
boron balanced V: variance growth 0.862 nm2, final sigma 3.140 nm
broadening ratio to no carbon: fixed V 0.0084, balanced V 0.0766
carbon moved outside layer: plain Fick 55.5 %
  fixed V 0.66 %, balanced V 13.77 %
estimated neglected effects:
boron factor at f=0.99: fixed V 0.0179, balanced V 0.2096
n_i 4.0e+18 cm^-3, hole ratio p/n_i 2.85
S if a rises by p/n_i throughout the crystal: 0.0223
0.1 eV shift throughout the crystal, c held fixed: a changes by factor 2.69
  S range 0.0030 to 0.0211
boron D_B*C_B/a 0.125, D_B*C_B/c 1.0e-03
Cs-Ci pairs/free Ci at 1.0 eV binding: 39.5
paired Ci / total carbon: 3.2e-10
every check passed
```
